# Triangular Schottky barrier: WKB exponent and a two-Airy-function model

## 1. Conventions and result

- Metal at $x<0$, semiconductor at $x>0$. Motion along $x$ only, one parabolic band, effective mass $m^*$.
- $q>0$ is the elementary charge. $F>0$ is the magnitude of the surface field, directed so that the electron's potential energy falls into the semiconductor.
- Energies count from the metal Fermi level. Barrier of height $\phi$ at the interface:

$$U(x)=\phi-qFx,\qquad x>0 .$$

- Electron energy $E=\phi-D$, with $D>0$ the depth below the barrier top.
- Image-force lowering is left out of $U$.
- WKB convention: $T_{\rm WKB}=e^{-S}$ with prefactor 1, where $S$ is twice the integral of the decay constant over the forbidden stretch.

**Result.**

$$T_{\rm WKB}=\exp\!\left[-\frac{4\sqrt{2m^*}\,D^{3/2}}{3\hbar qF}\right],\qquad x_t=\frac{D}{qF}.$$

**Derivation.** The forbidden stretch ends where $U(x_t)=E$, so $x_t=D/(qF)$. Inside it $U-E=D-qFx$. With $u=x/x_t$,

$$S=\frac{2}{\hbar}\int_0^{x_t}\!\sqrt{2m^*(D-qFx)}\,dx
=\frac{2\sqrt{2m^*D}}{\hbar}\,\frac{D}{qF}\int_0^1\!\sqrt{1-u}\,du .$$

The last integral is $2/3$, which gives the stated exponent.

## 2. Smallest model: one incoming wave, two Airy functions

Replace the metal by a constant potential in which the electron has kinetic energy $K$. Use the same mass $m^*$ on both sides, and let the ramp $U=\phi-qFx$ continue to $x\to\infty$. The wave function on the ramp then needs two basis functions.

Natural length and energy:

$$\ell=\left(\frac{\hbar^2}{2m^*qF}\right)^{1/3},\qquad
\theta=qF\ell=\frac{\hbar^2}{2m^*\ell^2}.$$

Dimensionless depth and metal wavenumber:

$$s=\frac{D}{\theta},\qquad \kappa=\sqrt{\frac{K}{\theta}},\qquad S=\tfrac43 s^{3/2}.$$

With $\xi=x/\ell$ and $z=s-\xi$, the Schrödinger equation on the ramp is $\psi''(z)=z\,\psi(z)$. Its solutions are $\mathrm{Ai}(z)$ and $\mathrm{Bi}(z)$.

**Outgoing wave.** The time factor is $e^{-iEt/\hbar}$. For $z\to-\infty$,

$$\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)\simeq\frac{e^{i(\frac23|z|^{3/2}+\pi/4)}}{\sqrt{\pi}\,|z|^{1/4}} .$$

The phase grows with $x$, so this combination moves to the right:

$$\psi=e^{i\kappa\xi}+r\,e^{-i\kappa\xi}\quad(\xi<0),\qquad
\psi=t\,[\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)]\quad(\xi>0).$$

**Matching at $\xi=0$.** Write $A,B,A',B'$ for the Airy functions and their $z$-derivatives at $z=s$. Since $d/d\xi=-d/dz$,

$$1+r=t(B+iA),\qquad i\kappa(1-r)=-t(B'+iA').$$

Eliminate $r$:

$$t=\frac{2\kappa}{(\kappa B-A')+i(\kappa A+B')} .$$

**Flux.** The incident flux is proportional to $\kappa$. The transmitted flux is proportional, with the same constant, to $|t|^2(AB'-A'B)=|t|^2/\pi$, by the Airy Wronskian. Hence $T=|t|^2/(\pi\kappa)$. The cross terms in $|t|^{-2}$ contain the same Wronskian, and

$$\boxed{T=\frac{4\kappa}{\pi\left[\kappa^2(A^2+B^2)+A'^2+B'^2\right]+2\kappa}}$$

This is the closed-form transmission of the model for every $s>0$ and $\kappa>0$.

## 3. Comparison with the WKB statement

Lower $F$ at fixed $D$ and $K$. Then $s\to\infty$ while $\kappa^2/s=K/D$ stays fixed. The growing Airy function obeys

$$B\simeq\frac{e^{S/2}}{\sqrt\pi\,s^{1/4}},\qquad B'\simeq\frac{s^{1/4}e^{S/2}}{\sqrt\pi}.$$

The terms $A^2$ and $A'^2$ decay, and $2\kappa$ lacks the factor $e^{S}$. What remains is

$$T\simeq P\,e^{-S},\qquad P=\frac{4\kappa\sqrt s}{\kappa^2+s}=\frac{4\sqrt{KD}}{K+D}.$$

Consequences:

- The exponent is the WKB exponent, with the same factor $4/3$. It comes from the factor $e^{S}$ in both $B^2$ and $B'^2$.
- $-\ln T/S\to1$, because $\ln P$ stays fixed while $S\to\infty$.
- The abrupt metal face adds the prefactor $P$. Since $2\sqrt{KD}\le K+D$, $P\le2$, with equality at $K=D$.
- $P=1$ requires $K+D=4\sqrt{KD}$, so $K/D=7\pm4\sqrt3$. For either ratio, $T/e^{-S}\to1$: the model then reproduces the WKB formula including its unit prefactor.

## 4. Numbers at the given surface field

Model contact of the Ni/4H-SiC kind, under reverse bias, with surface field $F=$ 2 × 10⁶ V/cm. Assumed parameters: $m^*=$ 0.4 $m_e$, $K=$ 6 eV, and depths $D$ of 0.4, 0.8 and 1.2 eV. $K$ is held fixed while $D$ changes. The transmissions below belong to this model.

The compiled band gap of 4H-SiC is 3.26 eV (Deguchi 2016). All three depths are smaller, so the electron energy lies inside a gap of this width throughout the forbidden stretch. Use of a single band there remains a premise.

Scales: $\ell=$ 0.781 nm, $\theta=$ 0.156 eV, $\kappa=$ 6.20.

| $D$ (eV) | $x_t$ (nm) | $s$ | $e^{-S}$ | $T$, closed form | $T/e^{-S}$ | $P$ |
|---|---|---|---|---|---|---|
| 0.4 | 2.00 | 2.56 | 0.00423 | 0.00386 | 0.912 | 0.968 |
| 0.8 | 4.00 | 5.12 | 1.94 × 10⁻⁷ | 2.46 × 10⁻⁷ | 1.27 | 1.29 |
| 1.2 | 6.00 | 7.68 | 4.66 × 10⁻¹³ | 6.90 × 10⁻¹³ | 1.48 | 1.49 |

The ratio of the last two columns moves closer to 1 with each row.

**Unit prefactor.** Keep $D=$ 0.8 eV and replace $K$ by $(7+4\sqrt3)D=$ 11.1 eV. Then $P=1$, and the closed form gives $T/e^{-S}=$ 0.984. The remaining difference from 1 is due to finite $s$.

## 5. Surface field of a depletion layer

Premises: uniform ionised donor density $N$, permittivity $\varepsilon_s$, a sharp depletion edge at $x=W$, and total band bending $E_b$ (an energy, including the reverse bias). Gauss's law gives

$$F(x)=F-\frac{qN}{\varepsilon_s}x,\qquad W=\frac{\varepsilon_sF}{qN}.$$

Integrating $qF(x)$ over the layer:

$$E_b=\frac{\varepsilon_sF^2}{2N}\quad\Rightarrow\quad F=\sqrt{\frac{2NE_b}{\varepsilon_s}} .$$

Define the tunnelling energy

$$E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m^*\varepsilon_s}} .$$

Then $\hbar qF=2\sqrt{2m^*}\,E_{00}\sqrt{E_b}$, and the triangular result becomes

$$T_{\rm WKB}=\exp\!\left[-\frac{2D^{3/2}}{3E_{00}E_b^{1/2}}\right].$$

**Why $D\ll E_b$.** From the expressions above, $qFW=2E_b$. Over the length $x_t=D/(qF)$ the field therefore falls by the fraction $x_t/W=D/(2E_b)$. The triangle replaces this field by its surface value.

## 6. Triangle against the full depletion barrier

Measured from the bulk band edge, the depletion barrier is $E_b(1-x/W)^2$ and the electron energy is $E_b-D$, with $0<D<E_b$. Put $\delta=D/E_b$ and $u=1-x/W$. The WKB exponent is

$$S_p=\frac{2W\sqrt{2m^*E_b}}{\hbar}\int_{\sqrt{1-\delta}}^{1}\!\sqrt{u^2-(1-\delta)}\,du .$$

The factor before the integral equals $2E_b/E_{00}$. The integral is elementary:

$$S_p=\frac{E_b}{E_{00}}\left[\sqrt\delta-(1-\delta)\,\mathrm{artanh}\sqrt\delta\right].$$

Insert the series of artanh:

$$S_p=\frac{E_b}{E_{00}}\sum_{n=1}^{\infty}\frac{2\,\delta^{\,n+1/2}}{4n^2-1}
=\frac{2D^{3/2}}{3E_{00}E_b^{1/2}}\left(1+\frac{\delta}{5}+\dots\right).$$

- The $n=1$ term is the triangular exponent $S$.
- All further terms are positive, so $S_p>S$: the triangle overestimates the WKB transmission of the depletion barrier.
- $D\ll E_b$ makes the relative error of the exponent small. For $T$ itself to be close, the difference of exponents must also be small:

$$S_p-S\simeq\frac{2D^{5/2}}{15E_{00}E_b^{3/2}}\ll1 .$$

**Numbers.** Add the assumed values $N=$ 10¹⁸ cm⁻³ and $\varepsilon_s=$ 10 $\varepsilon_0$ to the model. The model values then give:

- $E_b=$ 11.1 eV and $W=$ 111 nm
- $E_{00}=$ 9.28 meV

For $D=$ 0.8 eV:

- $\delta=$ 0.0724
- Triangle: $S=$ 15.46
- Full depletion barrier: $S_p=$ 15.69
- Ratio of transmissions, depletion barrier to triangle: $e^{-(S_p-S)}=$ 0.794

For these values the relative change of the exponent, $(S_p-S)/S$, is smaller than that of the transmission, $1-e^{-(S_p-S)}$.

## 7. Exercises with solutions

**1. Field doubling.** At fixed $D$ and $m^*$, what happens to $T_{\rm WKB}$ when $F$ doubles?

*Solution.* $S\propto1/F$, so $S$ halves and $T_{\rm WKB}$ is replaced by its square root. The tunnelling length halves as well.

**2. Depth for a prescribed transmission.** For the model mass and field of Section 4, find the depth at which $T_{\rm WKB}=$ 10⁻⁶.

*Solution.* Set $S=\ln(1/T_{\rm WKB})$ and solve for $D$:

$$D=\left[\frac{3\hbar qF\,\ln(1/T_{\rm WKB})}{4\sqrt{2m^*}}\right]^{2/3}.$$

This gives $D=$ 0.742 eV, with tunnelling length $D/(qF)=$ 3.71 nm.

**3. Metal-side prefactor.** Show that $K$ and $D$ may be exchanged in $P$ but not in $T$.

*Solution.* $P=4\sqrt{KD}/(K+D)$ is symmetric in $K$ and $D$. The exponent $S\propto D^{3/2}$ contains $D$ alone. Exchanging two unequal values therefore leaves $P$ unchanged and alters $Pe^{-S}$.

## 8. Summary of premises

- **WKB exponent:** one band, constant $m^*$, linear $U(x)$, no image force.
- **Model prefactor $P$:** also an abrupt interface, equal masses on both sides, and $s\to\infty$ at fixed $K/D$.
- **Form with $E_{00}$ and $E_b$:** also uniform doping, a sharp depletion edge, and $D\ll E_b$. Closeness of $T$ itself needs $S_p-S\ll1$.